# Why plate capacitance fails for a narrow ribbon on thick oxide

Take a long round wire of radius $r$, held at height $t\gg r$ above a grounded metal plane in a uniform medium of permittivity $\varepsilon$. Let it carry charge $\lambda$ per length. The plane acts as an image wire of charge $-\lambda$ at depth $t$ below it, so a point at distance $r_1$ from the wire and $r_2$ from the image has potential $(\lambda/2\pi\varepsilon)\ln(r_2/r_1)$. On the wire $r_1=r$ and $r_2\simeq 2t$, which gives the capacitance per length

$$C_{\rm wire}=\frac{2\pi\varepsilon}{\ln(2t/r)} .$$

Halve the radius. The logarithm grows by $\ln 2$, and the capacitance falls a little. It does not halve, because the field lines leave the wire in all directions and few of them stay within the column of dielectric directly beneath it. A formula that assigns the wire a capacitance proportional to its width must therefore fail once the wire is thin enough.

A narrow ribbon of a two-dimensional semiconductor on a thick back-gate oxide is close to this wire.

## The belief and its appeal

The belief is that a channel of width $W$ on an oxide of thickness $t$ and permittivity $\varepsilon_{\rm ox}$ has gate capacitance per length

$$C_{\rm pp}=\frac{\varepsilon_{\rm ox}W}{t},$$

whatever its width. It has much in its favour. The oxide capacitance per area, $\varepsilon_{\rm ox}/t$, looks like a property of the wafer, the same for every device made on it. For a wide channel it is right. The channel is also atomically thin, which seems to leave no side walls from which field could escape.

The last point misleads. Fringing needs an edge, not a side wall, and a thin sheet also has a top face. Flux from the underside can spread sideways in the oxide, beyond the ribbon's edges, and flux from the top can bend round to the gate. Both come from charge on the same sheet of mobile carriers.

In what follows the ribbon is long, infinitely thin and an equipotential, with a medium of permittivity $\varepsilon_{\rm top}$ above it. I ground the gate and put the ribbon at potential $V>0$. In an n-type transistor the signs are reversed, with electrons on the ribbon, but the capacitance is the same. There $V$ stands for the overdrive, the gate voltage beyond threshold, and $\lambda$ for the magnitude of the mobile charge per length.

## The plate value is too small at every width

Let $\mathbf D_0=-\varepsilon\nabla\phi$ be the true field for charge $\lambda$ and capacitance $C_l$. Its energy per length is $\lambda^2/2C_l$. Let $\mathbf D=\mathbf D_0+\boldsymbol\delta$ be any other field with the same total flux out of the ribbon and no charge between the conductors. Then

$$\int\!\frac{D^2}{2\varepsilon}=\int\!\frac{D_0^2}{2\varepsilon}+\int\!\frac{\delta^2}{2\varepsilon}-\int\!\nabla\phi\cdot\boldsymbol\delta .$$

Since $\nabla\cdot\boldsymbol\delta=0$, the last integral turns into a surface integral of $\phi\,\boldsymbol\delta$. It vanishes on the gate, where $\phi=0$. It vanishes on the ribbon, where $\phi$ is constant and the total flux of $\boldsymbol\delta$ is zero. It vanishes far away, where the fields decay fast enough. The true field thus has the lowest energy, which is Thomson's principle.

As a trial take the plate picture itself: $D=\lambda/W$ straight down beneath the ribbon, zero elsewhere. Its energy is $(\lambda/W)^2\,Wt/2\varepsilon_{\rm ox}$, so

$$\frac{\lambda^2}{2C_l}\le\frac{\lambda^2t}{2\varepsilon_{\rm ox}W}
\quad\Longrightarrow\quad C_l\ge C_{\rm pp}.$$

Equality would require the trial to be the true field. It is not, because its tangential electric field jumps at the sides of the column. Hence $C_l>C_{\rm pp}$ for every width and every cover. The same principle shows that a cover of higher permittivity raises $C_l$: the old $\mathbf D_0$, used as a trial in the new medium, already has a lower energy.

## How large the error is

The size of the error needs the potential made by charge on the oxide surface. Let $x$ run across the ribbon and $z$ upward, with the surface at $z=0$ and the gate at $z=-t$. For a charge density $\sigma(k)e^{ikx}$ the solutions of Laplace's equation that match at the surface are

$$\phi=\phi(k)e^{ikx}\times\begin{cases}e^{-|k|z}, & z>0\\[2pt] \dfrac{\sinh|k|(z+t)}{\sinh|k|t}, & -t<z<0.\end{cases}$$

The jump of $D_z$ across the surface equals $\sigma$. This gives $|k|\,[\varepsilon_{\rm top}+\varepsilon_{\rm ox}\coth|k|t]\,\phi(k)=\sigma(k)$.

Put $q=e^{-2|k|t}$, so that $\coth|k|t=(1+q)/(1-q)$, and define

$$\beta=\frac{\varepsilon_{\rm ox}-\varepsilon_{\rm top}}{\varepsilon_{\rm ox}+\varepsilon_{\rm top}} .$$

Then $\varepsilon_{\rm top}(1-q)+\varepsilon_{\rm ox}(1+q)=(\varepsilon_{\rm top}+\varepsilon_{\rm ox})(1+\beta q)$, and

$$\frac{\phi(k)}{\sigma(k)}=\frac{1}{|k|(\varepsilon_{\rm top}+\varepsilon_{\rm ox})}\,\frac{1-q}{1+\beta q},$$

$$\frac{1-q}{1+\beta q}=1-\frac{(1+\beta)q}{1+\beta q}=1-(1+\beta)\sum_{n\ge1}(-\beta)^{n-1}q^n .$$

Each term is $e^{-|k|s}/|k|$ with $s=2nt$, or $s=0$ for the first. To transform it to real space, start from

$$\int\!\frac{dk}{2\pi}\,e^{ikx-|k|s}=\frac{s}{\pi(x^2+s^2)}$$

and integrate over $s$. The result is $-\frac1{2\pi}\ln(x^2+s^2)$ plus a constant common to all terms. That constant diverges, but it drops out because the coefficients sum to zero: $1-(1+\beta)/(1+\beta)=0$. A unit line charge therefore produces on the surface the potential

$$G(x)=\frac{-\ln x^2+(1+\beta)\sum_{n\ge1}(-\beta)^{n-1}\ln(x^2+4n^2t^2)}{2\pi(\varepsilon_{\rm top}+\varepsilon_{\rm ox})} .$$

The ribbon is an equipotential if $\int G(x-x')\sigma(x')\,dx'=V$ for all $|x|<W/2$.

### The narrow ribbon

For $W\ll t$ drop $x^2$ beside $4n^2t^2$. Since $(1+\beta)\sum_{n\ge1}(-\beta)^{n-1}=1$, the image terms reduce to $2\ln 2t+2S$, with

$$S=(1+\beta)\sum_{n\ge2}(-\beta)^{n-1}\ln n ,$$

$$G(x)\simeq\frac{\ln 2t+S-\ln|x|}{\pi(\varepsilon_{\rm top}+\varepsilon_{\rm ox})} .$$

We need the charge profile whose logarithmic potential is constant across the ribbon. With $a=W/2$, try

$$\sigma(x)=\frac{\lambda}{\pi\sqrt{a^2-x^2}} .$$

Setting $x=a\cos\theta$ and $x'=a\cos\theta'$ gives $\sigma\,dx'\to\lambda\,d\theta'/\pi$ on $0<\theta'<\pi$, and

$$|x-x'|=\frac a2\left|2\sin\frac{\theta+\theta'}2\right|\left|2\sin\frac{\theta-\theta'}2\right| .$$

The logarithms of the two sines, integrated over $0<\theta'<\pi$, combine into one integral of $\ln|2\sin(u/2)|$ over a full period, which equals $2K$ with $K=\int_0^\pi\ln(2\sin v)\,dv$. Writing $2\sin v=(2\sin\frac v2)(2\cos\frac v2)$ and substituting $w=v/2$ gives

$$K=2\int_0^{\pi/2}\!\left[\ln(2\sin w)+\ln(2\cos w)\right]dw=2\left(\frac K2+\frac K2\right)=2K,$$

so $K=0$. Only the factor $a/2=W/4$ survives, and $\int\ln|x-x'|\,\sigma\,dx'=\lambda\ln(W/4)$ at every point of the ribbon. The trial profile is right, and $V=\lambda[\ln 2t+S-\ln(W/4)]/\pi(\varepsilon_{\rm top}+\varepsilon_{\rm ox})$, or

$$C_l=\frac{\pi(\varepsilon_{\rm top}+\varepsilon_{\rm ox})}{\ln(8t/W)+S}\qquad(W\ll t).$$

In a uniform medium $\beta=0$ and $S=0$, and this is the opening formula with $r=W/4$: a thin strip acts as a wire of radius one quarter of its width. The terms dropped from $G$ make an error in $1/C_l$ of order $(W/t)^2$. Divided by the plate value, the result is

$$\frac{C_l}{C_{\rm pp}}=\frac{t}{W}\,\frac{\pi(1+\varepsilon_{\rm top}/\varepsilon_{\rm ox})}{\ln(8t/W)+S},$$

which, for an ideal equipotential sheet, grows without limit as the ribbon narrows. In a real ribbon the quantum capacitance of the carriers, in series with $C_l$, bounds the ratio.

### The wide ribbon

For $W\gg t$ the ratio tends to one, but slowly. Seen from above on the scale of $W$, the oxide is thin: the surface is at $V$ for $|x|<a$ and close to zero outside. The potential above such a surface is

$$\phi=\frac V\pi\left[\arctan\frac{a-x}{z}+\arctan\frac{a+x}{z}\right].$$

For small $z$, $\arctan(u/z)\simeq\pi/2-z/u$, so the top face carries the density

$$\sigma_{\rm top}=\frac{\varepsilon_{\rm top}V}{\pi}\left[\frac1{a-x}+\frac1{a+x}\right].$$

This picture fails within a distance of order $t$ from each edge. Integrating up to there gives $(2\varepsilon_{\rm top}V/\pi)\ln(W/t)$ plus a constant times $V$; the edge regions add another constant. Thus

$$C_l\simeq\frac{\varepsilon_{\rm ox}W}{t}+\frac{2\varepsilon_{\rm top}}{\pi}\ln\frac Wt+\text{const}\qquad(W\gg t).$$

The relative excess falls as $t/W$ times a slowly growing logarithm.

## From charge to mobility

At small drain bias a uniform channel of length $L$ and mobility $\mu$ has conductance $\mathcal G=\mu\lambda/L=\mu C_lV/L$. Its slope with gate voltage is $\mu C_l/L$. Someone who uses the plate value extracts

$$\mu_{\rm app}=\frac{L}{C_{\rm pp}}\frac{d\mathcal G}{dV_g}=\mu\,\frac{C_l}{C_{\rm pp}} .$$

The measured slope is sound. The fault is that it is credited to too few carriers, and each is then assigned too high a mobility.

## A 50 nm ribbon on 300 nm of oxide

Consider monolayer MoS$_2$ with $W=50$ nm and $L=5$ µm on SiO$_2$ with $t=300$ nm and relative permittivity 3.9, under air, at 300 K and 10 V overdrive. The true mobility is set to 30 cm²/Vs. The plate formula gives

$$C_{\rm pp}=3.9\,\varepsilon_0\times\frac{50}{300}=5.76\ \text{pF/m}.$$

For the ribbon formula, $\beta=0.592$, $S=-0.309$ and $\ln(8t/W)=3.871$, so

$$C_l=\frac{\pi\times4.9\,\varepsilon_0}{3.871-0.309}=38.3\ \text{pF/m}.$$

A numerical solution of the full integral equation, with the charge represented at 301 Chebyshev points, also gives 38.3 pF/m. So does a finite-volume solution of Laplace's equation on a graded grid, which makes no use of $G$. The ratio to the plate value is 6.65.

The mean electron density, $C_lV/eW$, is $4.8\times10^{12}$ cm$^{-2}$. The plate formula reports $0.72\times10^{12}$ cm$^{-2}$.

For the mobility, let the carriers also need a change of chemical potential. The gate voltage, measured from a fixed reference, is then

$$V_g=\frac{enW}{C_l}+\frac{k_BT}{e}\ln\!\left(e^{\,n/Dk_BT}-1\right),\qquad D=\frac{g\,m}{2\pi\hbar^2},$$

with electron mass $m=0.5\,m_e$ and degeneracy $g=4$. Numerical differentiation of the resulting conductance gives $d\mathcal G/dV_g=22.9$ nS/V, and hence

$$\mu_{\rm app}=\frac{(22.9\times10^{-9})(5\times10^{-6})}{5.76\times10^{-12}}\ \text{m}^2/\text{Vs}\simeq199\ \text{cm}^2/\text{Vs}.$$

With $C_l$ in place of $C_{\rm pp}$ the same slope returns 29.9 cm²/Vs. The missing 0.1 is the effect of the quantum capacitance, $e^2D(1-e^{-n/Dk_BT})=24$ µF/cm², in series with a gate capacitance of only 0.077 µF/cm².

The integral equation gives the dependence on width. Oxide, cover and true mobility are held fixed:

| $W$ (nm) | $C_l/C_{\rm pp}$ | $\mu_{\rm app}$ (cm²/Vs) |
|---:|---:|---:|
| 20 | 13.2 | 397 |
| 50 | 6.65 | 199 |
| 100 | 4.12 | 124 |
| 300 | 2.18 | 65 |
| 1000 | 1.40 | 42 |
| 3000 | 1.15 | 34 |
| 10000 | 1.05 | 31 |

A material of constant mobility seems to improve steadily as it is cut narrower. Such a trend could be mistaken for a benefit of confinement, yet here it is electrostatics alone. Multiplying the second column by $W$ gives numbers proportional to $C_l$: 412 at 100 nm and 264 at 20 nm. A fivefold cut in width lowers the capacitance by only about a third, as the logarithm requires.

The excess falls to 10% at $W/t=15.3$ and to 5% at $W/t=33.0$, or 4.6 µm and 9.9 µm on this oxide. These two widths also test the wide limit. With one more digit in the widths and in units of $\varepsilon_0$, the extra capacitance is $0.10\times3.9\times15.34=5.98$ at the first and $0.05\times3.9\times33.04=6.44$ at the second. The difference, 0.46, is a little below the asymptotic prediction $(2/\pi)\ln(33.04/15.34)=0.49$; at these widths the limit is not yet fully reached.

The thickness of the oxide matters as much as the width, since for given permittivities the ratio depends on $W/t$ alone. The same 50 nm ribbon on 10 nm of SiO$_2$ has $C_l/C_{\rm pp}=1.28$. On so thin an oxide the quantum capacitance in series is no longer negligible and lowers the inflation by a few per cent.

## What a real device changes

The mass and mobility are rough values for monolayer MoS$_2$. The width is chosen small to make the effect large: from one micrometre upward the table gives an error of 40% or less. The estimates below relax, one at a time, assumptions made so far.

**Pads.** Source and drain metal shares the gate's field lines and robs the ribbon ends of charge. If $c(y)$ is the local capacitance per length at position $y$ along the channel, the channel segments add in series and the effective capacitance is $L/\int dy/c(y)$. A three-dimensional finite-volume solution with wide, infinitely thin pads puts this at 0.91 of $C_l$ for $L=5$ µm and 0.97 for 20 µm. The inflation for the shorter device drops from 6.6 to 6.0.

**Contact resistance.** With a gate-independent resistance $R_c$ in series, $\mathcal G=1/(R_{\rm ch}+R_c)$ and $R_{\rm ch}\propto1/V$. Differentiation multiplies the ideal slope by $[R_{\rm ch}/(R_{\rm ch}+R_c)]^2$. A rough 10 kΩ µm per contact is 0.40 MΩ in total for this width, against a channel of 4.36 MΩ, and the factor is 0.84. A constant contact resistance therefore pulls the extracted mobility down while the plate formula pushes it up. A larger one could hide the inflation altogether, so an extracted value close to the true mobility does not show that the plate formula was right. Real contacts to a back-gated ribbon often improve with gate voltage. If $R_c\propto V^{-m}$, the factor becomes $R_{\rm ch}(R_{\rm ch}+mR_c)/(R_{\rm ch}+R_c)^2$, which exceeds one when $m>2+R_c/R_{\rm ch}$. Such contacts add to the inflation.

**Traps.** States that exchange charge with the channel during the sweep take a share of the induced charge. Per change of Fermi level, free and trapped charge respond in the ratio of the quantum capacitance to $e^2D_{\rm it}$. For an assumed trap density $D_{\rm it}$ of $10^{12}$ eV$^{-1}$cm$^{-2}$ the free share is 0.993. More traps, or a channel closer to threshold, would lower it.

**Density-dependent mobility.** If $\mu\propto n^p$, the conductance grows as $V^{1+p}$, and the slope method gains a factor $1+p$ whatever capacitance is used. The peaked charge profile adds a further average of $(n/\bar n)^{1+p}$ across the ribbon, where $\bar n$ is the mean density. For $p=0.2$ and the ideal profile the two together give 1.28, relative to the mobility at the mean density. The quantum capacitance caps the density at the edges and lowers this slightly.

The overdrive itself is tolerable in this model, although fringing concentrates the field. The figures below take threshold at flat band, so that the whole voltage across the oxide is $V$. Below the ribbon's centre the oxide field is 1.1 MV/cm, against $V/t=0.33$ MV/cm. The ideal profile diverges at the edges, but it exceeds a rough breakdown field of 10 MV/cm only within 0.16 nm of them, less than an atomic spacing, where a continuum sheet means little. An electron tunnelling straight down from the edge through a rough 3 eV barrier, with oxide mass $0.4\,m_e$, would have to travel 25 nm. The semiclassical exponent is about 150. The easiest path runs outward just below the oxide surface, where the potential falls faster. It is about 16 nm long and its exponent is about 90, so this leakage is still negligible.

At the sizes estimated here, none of these corrections restores the plate value of the capacitance. For a single long ribbon, much narrower than its oxide is thick and far from any neighbouring ribbon, the charge should come from the logarithmic formula. For intermediate widths it should come from a numerical solution. The pads matter unless the channel is very long, most of all for narrow ribbons: in the 50 nm example they still lower the capacitance by 9% at a length of about seventeen oxide thicknesses. For SiO$_2$ under air and a long channel, the plate formula is good to 10% once the width exceeds about fifteen oxide thicknesses.
